# Quantum Capacitance of Neutral Graphene in Series with a Double Layer: a program that tests the result

```python
"""Quantum capacitance of graphene in series with a double layer.

Result under test (atomic units, e = hbar = 1):
  C_Q(mu) = (2 kT / (pi v^2)) ln(2 + 2 cosh(mu/kT)),
  C_Q(0)  = 4 ln2 kT / (pi v^2),   1/C = 1/C_Q + 1/C_dl.
mu: Fermi level from the Dirac point; v: band velocity;
C_dl: double-layer capacitance; n: electrons minus holes per area;
u: applied bias times e, u = mu + n/C_dl.
Working units: eV, nm, elementary charge. Capacitance per area is
then in e/(V nm^2) and is converted to uF/cm^2 for printing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

TEMPERATURE = 300.0     # K
HBAR_V = 0.66           # eV nm, rough typical value
LATTICE = 0.246         # nm, rough lattice constant
CDL_UF = 20.0           # uF/cm^2

kT = const.k * TEMPERATURE / const.e
# 1 e/(V nm^2) in uF/cm^2; also 1 e/nm^2 in uC/cm^2
TO_MICRO = const.e * 1e18 * 1e6 / 1e4
c_dl = CDL_UF / TO_MICRO


def cq_formula(mu, hv=HBAR_V):
    """Closed formula for the quantum capacitance."""
    log_term = np.log(2 + 2 * np.cosh(mu / kT))
    return 2 * kT / (np.pi * hv**2) * log_term


def series(c1, c2):
    return c1 * c2 / (c1 + c2)


def net_density(mu):
    """Electrons minus holes of the cones, by quadrature."""
    def integrand(energy):
        electrons = expit(-(energy - mu) / kT)
        holes = expit(-(energy + mu) / kT)
        return energy * (electrons - holes)
    top = abs(mu) + 40 * kT
    value = quad(integrand, 0, top, epsabs=1e-13,
                 epsrel=1e-11, limit=300)[0]
    return 2 * value / (np.pi * HBAR_V**2)


def fermi_level(u, c_layer=c_dl):
    """Solve the charge balance u = mu + n(mu)/c_layer."""
    def balance(mu):
        return mu + net_density(mu) / c_layer - u
    return brentq(balance, -abs(u), abs(u), xtol=1e-14)


def cq_lattice(mu, mesh):
    """Honeycomb lattice, thermal sum over the Brillouin zone."""
    hopping = 2 * HBAR_V / (np.sqrt(3) * LATTICE)
    cell_area = np.sqrt(3) / 2 * LATTICE**2
    phase = np.exp(2j * np.pi * np.arange(mesh) / mesh)
    band = hopping * np.abs(1 + phase[:, None] + phase[None, :])
    total = 0.0
    for sign in (1, -1):
        x = (sign * band - mu) / (2 * kT)
        total += np.sum(1 / (4 * kT * np.cosh(x)**2))
    return 2 * total / (mesh**2 * cell_area)


# --- closed formula against the derivative of the density integral
step = 2e-4
for mu in (0.0, 0.02, 0.1, 0.4):
    slope = (net_density(mu + step) - net_density(mu - step))
    slope /= 2 * step
    assert abs(slope / cq_formula(mu) - 1) < 2e-5

# --- neutral value and degenerate limit
cq0 = 4 * np.log(2) * kT / (np.pi * HBAR_V**2)
slope0 = (net_density(step) - net_density(-step)) / (2 * step)
assert abs(slope0 / cq0 - 1) < 2e-5
slope_high = net_density(0.5 + step) - net_density(0.5 - step)
slope_high /= 2 * step
assert abs(slope_high / (2 * 0.5 / (np.pi * HBAR_V**2)) - 1) < 1e-4

# --- Fermi level at which the sheet matches the double layer
mu_cross = brentq(lambda m: cq_formula(m) - c_dl, 0.0, 2.0)
bias_cross = mu_cross + net_density(mu_cross) / c_dl

# --- state count and velocity against the lattice
lat0_coarse, lat0 = cq_lattice(0.0, 600), cq_lattice(0.0, 900)
latx_coarse = cq_lattice(mu_cross, 600)
latx = cq_lattice(mu_cross, 900)
shift0 = abs(lat0 / lat0_coarse - 1)
shiftx = abs(latx / latx_coarse - 1)
assert shift0 < 1e-5 and shiftx < 1e-5
# band curvature enters as (kT/hopping)^2, a few parts in 10^4
assert abs(lat0 / cq0 - 1) < 1e-3

# --- series law and voltage share from the nonlinear balance
for u in (0.0, 0.3):
    mu_up, mu_down = fermi_level(u + step), fermi_level(u - step)
    c_num = (net_density(mu_up) - net_density(mu_down)) / (2 * step)
    share_num = (mu_up - mu_down) / (2 * step)
    mu_mid = 0.0 if u == 0 else fermi_level(u)
    cq_mid = cq_formula(mu_mid)
    assert abs(c_num / series(cq_mid, c_dl) - 1) < 2e-5
    assert abs(share_num / (c_dl / (cq_mid + c_dl)) - 1) < 2e-5

c_total = series(cq0, c_dl)
share = c_dl / (cq0 + c_dl)


def puddle_average(width):
    """Mean total capacitance for a Gaussian spread of mu."""
    def weighted(mu):
        gauss = np.exp(-mu**2 / (2 * width**2))
        gauss /= width * np.sqrt(2 * np.pi)
        return gauss * series(cq_formula(mu), c_dl)
    return 2 * quad(weighted, 0, 8 * width, epsabs=1e-12)[0]


print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"hbar v (input): {HBAR_V:.2f} eV nm")
print(f"velocity: {HBAR_V*1e-9*const.e/const.hbar:.3e} m/s")
print(f"double layer C_dl (input): {CDL_UF:.1f} uF/cm2")
print(f"neutral C_Q: {cq0:.5f} e/(V nm2)")
print(f"1 e/(V nm2) equals: {TO_MICRO:.3f} uF/cm2")
print(f"neutral C_Q: {cq0*TO_MICRO:.3f} uF/cm2")
print(f"neutral total C: {c_total*TO_MICRO:.3f} uF/cm2")
print(f"total C over C_dl: {100*c_total/c_dl:.2f} percent")
print(f"share of small voltage in bands: {100*share:.1f} percent")
slope_uf = 2 / (np.pi * HBAR_V**2) * TO_MICRO
print(f"C_Q slope at large mu: {slope_uf:.2f} uF/cm2 per eV")

print("finite bias:")
for u in (0.1, 0.3, 0.5, 1.0):
    mu = fermi_level(u)
    cq = cq_formula(mu)
    charge = net_density(mu) * TO_MICRO
    print(f" bias {u:.1f} V: mu {mu:.4f} eV,"
          f" C_Q {cq*TO_MICRO:.2f} uF/cm2,")
    print(f"   total C {series(cq, c_dl)*TO_MICRO:.2f} uF/cm2,"
          f" charge {charge:.3f} uC/cm2,")
    print(f"   charge of C_dl alone {CDL_UF*u:.1f} uC/cm2")
    assert cq < c_dl
print(f"C_Q = C_dl at mu: {mu_cross:.3f} eV")
print(f"C_Q = C_dl at bias: {bias_cross:.3f} V")
assert bias_cross > 1.0

print("neglected effects:")
for width in (0.05, 0.10):
    averaged = puddle_average(width)
    assert averaged > c_total
    print(f" puddles {1000*width:.0f} meV rms: total C"
          f" {averaged*TO_MICRO:.3f} uF/cm2")
cq_fast = cq_formula(0.0, 1.2 * HBAR_V)
print(f" velocity +20 percent: C_Q {cq_fast*TO_MICRO:.3f} uF/cm2,"
      f" total C {series(cq_fast, c_dl)*TO_MICRO:.3f} uF/cm2")
c_half = series(cq0, c_dl / 2)
print(f" C_dl halved: total C {c_half*TO_MICRO:.3f} uF/cm2")
print(f" lattice constant (input): {LATTICE:.3f} nm")
print(f" lattice hopping: {2*HBAR_V/(np.sqrt(3)*LATTICE):.3f} eV")
print(f" band curvature, neutral: C_Q changes by"
      f" {100*(lat0/cq0-1):.3f} percent")
print(f" band curvature, mu {mu_cross:.3f} eV: C_Q changes by"
      f" {100*(latx/cq_formula(mu_cross)-1):.2f} percent")
print(f" mesh 600 to 900, neutral: relative shift {shift0:.1e}")
print(f" mesh 600 to 900, high mu: relative shift {shiftx:.1e}")
print("all good")
```

Running it gives:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
hbar v (input): 0.66 eV nm
velocity: 1.003e+06 m/s
double layer C_dl (input): 20.0 uF/cm2
neutral C_Q: 0.05238 e/(V nm2)
1 e/(V nm2) equals: 16.022 uF/cm2
neutral C_Q: 0.839 uF/cm2
neutral total C: 0.805 uF/cm2
total C over C_dl: 4.03 percent
share of small voltage in bands: 96.0 percent
C_Q slope at large mu: 23.42 uF/cm2 per eV
finite bias:
 bias 0.1 V: mu 0.0936 eV, C_Q 2.22 uF/cm2,
   total C 2.00 uF/cm2, charge 0.128 uC/cm2,
   charge of C_dl alone 2.0 uC/cm2
 bias 0.3 V: mu 0.2593 eV, C_Q 6.07 uF/cm2,
   total C 4.66 uF/cm2, charge 0.813 uC/cm2,
   charge of C_dl alone 6.0 uC/cm2
 bias 0.5 V: mu 0.4034 eV, C_Q 9.45 uF/cm2,
   total C 6.42 uF/cm2, charge 1.931 uC/cm2,
   charge of C_dl alone 10.0 uC/cm2
 bias 1.0 V: mu 0.7065 eV, C_Q 16.54 uF/cm2,
   total C 9.05 uF/cm2, charge 5.870 uC/cm2,
   charge of C_dl alone 20.0 uC/cm2
C_Q = C_dl at mu: 0.854 eV
C_Q = C_dl at bias: 1.282 V
neglected effects:
 puddles 50 meV rms: total C 1.183 uF/cm2
 puddles 100 meV rms: total C 1.814 uF/cm2
 velocity +20 percent: C_Q 0.583 uF/cm2, total C 0.566 uF/cm2
 C_dl halved: total C 0.774 uF/cm2
 lattice constant (input): 0.246 nm
 lattice hopping: 3.098 eV
 band curvature, neutral: C_Q changes by 0.018 percent
 band curvature, mu 0.854 eV: C_Q changes by 2.67 percent
 mesh 600 to 900, neutral: relative shift 1.2e-06
 mesh 600 to 900, high mu: relative shift 2.3e-07
all good
```
